# Why Donors and Acceptors Scatter Electrons Differently Beyond the First Born Approximation

Screened donors and acceptors of equal density, equal charge magnitude and equal screening give electrons the same mobility in the first Born approximation, because the scattering amplitude is then proportional to the potential and its square has lost the sign. The phase shifts keep the sign in their magnitudes: attraction draws the electron wave towards the centre, where the potential is strong, and repulsion pushes it out. For an exponentially screened charge, the leading correction makes the attractive centre the stronger scatterer at every angle. In the GaAs example below, the two mobilities at zero temperature are about 4200 and 6400 cm²/Vs, where the Born value is 5000 cm²/Vs for both.

## The model and its mobility

Atomic units are used in the algebra. An electron of effective mass $m$, in a parabolic isotropic band and a medium of permittivity $\kappa$, meets a singly charged centre with

$$V(r)=-\frac{s}{\kappa r}e^{-\mu r},\qquad s=+1\ \text{(donor)},\quad s=-1\ \text{(acceptor)}.$$

The effective Bohr radius is $a=\kappa/m$. The electron gas is degenerate, so the current is carried at the Fermi wave number $k$. Its density is $n=k^3/3\pi^2$ and its Fermi energy is $E_F=k^2/2m$, hence $dn/dE_F=mk/\pi^2$. Linear screening, taken in its long-wavelength limit, gives

$$\mu^2=\frac{4\pi}{\kappa}\frac{dn}{dE_F}=\frac{4k}{\pi a}.$$

A deflection by $\theta$ removes the fraction $1-\cos\theta$ of the forward momentum. For $N$ independent, randomly placed centres per volume, the relaxation rate is therefore $1/\tau=N(k/m)\sigma$, with $\sigma=\int(1-\cos\theta)|f|^2d\Omega$. The mobility is $M=\tau/m=1/(Nk\sigma)$, or $e/(\hbar Nk\sigma)$ in ordinary units. The question is thus how $\sigma$ depends on $s$.

## First order: the sign is squared away

Put $U=2mV=-sg\,e^{-\mu r}/r$ with $g=2/a$. The amplitude for scattering from $\mathbf k$ to $\mathbf k'$ is $f=-\frac1{4\pi}\int e^{-i\mathbf k'\cdot\mathbf r}U\psi\,d^3r$. The first Born approximation replaces $\psi$ by the incident plane wave. The Fourier transform of $e^{-\mu r}/r$ is $4\pi/(q^2+\mu^2)$, so

$$f_1=\frac{sg}{q^2+\mu^2},\qquad q=|\mathbf k'-\mathbf k|,\quad q^2=2k^2(1-\cos\theta).$$

Since $s^2=1$, $|f_1|^2$ is common to both centres. With $z=q^2/\mu^2$ and $b=4k^2/\mu^2$, we have $1-\cos\theta=\mu^2z/2k^2$, and

$$\sigma_B=\frac{2\pi g^2}{4k^4}\int_0^b\frac{z\,dz}{(1+z)^2}
=\frac{2\pi}{a^2k^4}\left[\ln(1+b)-\frac{b}{1+b}\right].$$

The equality needs the same $\mu$ as well as the same density of centres.

## Phase shifts: why their magnitudes differ

With $a_l=e^{i\delta_l}\sin\delta_l$, the partial-wave amplitude is $f=k^{-1}\sum(2l+1)a_lP_l(\cos\theta)$. Orthogonality of the $P_l$ gives

$$\int|f|^2d\Omega=\frac{4\pi}{k^2}\sum_l(2l+1)|a_l|^2
=\frac{4\pi}{k^2}\sum_l(l+1)\left(|a_l|^2+|a_{l+1}|^2\right),$$

where the last form only regroups the terms. The factor $\cos\theta$ connects neighbouring $l$, through $\int_{-1}^1cP_lP_{l+1}dc=2(l+1)/[(2l+1)(2l+3)]$. Its contribution is $\frac{4\pi}{k^2}\sum2(l+1)\,\mathrm{Re}(a_la_{l+1}^*)$. Subtracting leaves $|a_l-a_{l+1}|^2$. Because $a_l=(e^{2i\delta_l}-1)/2i$, this equals $\sin^2(\delta_l-\delta_{l+1})$:

$$\sigma=\frac{4\pi}{k^2}\sum_{l=0}^{\infty}(l+1)\sin^2(\delta_l-\delta_{l+1}).$$

Reversing the sign of every phase shift leaves this unchanged. Opposite signs alone therefore do not distinguish the centres; the magnitudes must differ.

To see why they do, multiply $V$ by a strength $\lambda$. The radial function obeys

$$u_l''+\left[k^2-\frac{l(l+1)}{r^2}-2m\lambda V\right]u_l=0,\qquad u_l\to\sin(kr-l\pi/2+\delta_l).$$

Let $\bar u_l$ be the solution for $\lambda+d\lambda$. Then $(u_l\bar u_l'-\bar u_lu_l')'=2m\,d\lambda\,Vu_l\bar u_l$. The bracket vanishes at the origin and tends to $k\sin(\delta_l-\bar\delta_l)=-k\,d\delta_l$ at large $r$. Integration gives

$$\frac{d\delta_l}{d\lambda}=-\frac{2m}{k}\int_0^\infty V u_l^2\,dr.$$

The Born phase shift keeps the free wave $u_l=krj_l(kr)$ all the way from $\lambda=0$ to 1, so it merely changes sign with $s$. The true wave responds to the potential. For $l=0$ in the example, the weight $\int e^{-\mu r}r^{-1}u_0^2dr$ at full strength is 1.18 times its free value for the donor and 0.81 times for the acceptor. If the rate changes nearly linearly with $\lambda$, the averages over the path are about 1.09 and 0.91. The computed ratios $|\delta_0|/\delta_0^B$ are $0.4150/0.3790=1.09$ and $0.3428/0.3790=0.90$, which supports this reading.

## Second Born amplitude: a definite sign at every angle

The next amplitude contains two scatterings, with free propagation between them:

$$f_2=-4\pi g^2\int\frac{d^3p}{(2\pi)^3}\frac{1}{(|\mathbf p-\mathbf k|^2+\mu^2)(|\mathbf p-\mathbf k'|^2+\mu^2)(k^2-p^2+i0)}.$$

It contains $s^2$ and is the same for both centres. Combine the first two denominators by $1/(XY)=\int_0^1dx\,[xX+(1-x)Y]^{-2}$. Completing the square turns the bracket into $|\mathbf p-\mathbf P|^2+\Lambda^2$, where

$$\mathbf P=x\mathbf k+(1-x)\mathbf k',\quad \Lambda^2=\mu^2+x(1-x)q^2,\quad P^2=k^2-x(1-x)q^2.$$

In position space, $1/(p^2+\Lambda^2)^2$ becomes $e^{-\Lambda r}/(8\pi\Lambda)$, and $1/(k^2-p^2+i0)$ becomes $-e^{ikr}/(4\pi r)$. The momentum integral is the Fourier transform of their product at $\mathbf P$. The angular integration gives $4\pi\sin(Pr)/(Pr)$, so

$$f_2=\frac{g^2}{2}\int_0^1\frac{dx}{\Lambda}\int_0^\infty e^{-(\Lambda-ik)r}\frac{\sin Pr}{P}\,dr
=\frac{g^2}{2}\int_0^1\frac{dx}{\Lambda[(\Lambda-ik)^2+P^2]}.$$

Since $\Lambda^2+P^2=k^2+\mu^2$, the square bracket is $\mu^2-2ik\Lambda$. Its reciprocal has the real part $\mu^2/(\mu^4+4k^2\Lambda^2)$, and therefore

$$\mathrm{Re}f_2=\frac{g^2}{2}\int_0^1\frac{\mu^2\,dx}{\Lambda(\mu^4+4k^2\Lambda^2)}>0.$$

The integrand is positive for every $q$. To evaluate it, set $L^2=\mu^2+q^2/4$ and $q(x-\tfrac12)=L\sin\varphi$. Then $\Lambda=L\cos\varphi$ and $dx/\Lambda=d\varphi/q$, and the limits $\pm\varphi_m$ satisfy $\tan\varphi_m=q/2\mu$. With $t=\tan\varphi$,

$$\mathrm{Re}f_2=\frac{g^2\mu^2}{2q}\int_{-q/2\mu}^{q/2\mu}\frac{dt}{\mu^4(1+t^2)+4k^2L^2}
=\frac{g^2}{qA}\arctan\frac{\mu q}{2A},$$

where $A^2=\mu^4+4\mu^2k^2+k^2q^2$.

Because $f_1$ is real, $|f|^2=f_1^2+2f_1\mathrm{Re}f_2+\dots$, and the omitted terms are of fourth order in the potential. The interference term carries one factor $s$. Hence

$$\sigma=\sigma_B+s\sigma_3+\dots,\qquad
\sigma_3=\int(1-\cos\theta)\,2|f_1|\,\mathrm{Re}f_2\,d\Omega>0.$$

To this order, the single and double scattering add for attraction and oppose each other for repulsion. As a test, the strength was reduced to one tenth and half the difference of the two phase-shift cross-sections was compared with the third-order formula. The ratio was 0.9994.

## Two limits

At fixed $q$ and $k$, letting $\mu\to0$ gives $A\to kq$ and $\mathrm{Re}f_2/|f_1|\to g\mu/2k^2\to0$. The contrast found here therefore needs screening. For the bare Coulomb potential the equality can be shown without expansion. Write $\gamma=s/a$ and apply

$$D_l=-\frac{d}{dr}+\frac{l+1}{r}-\frac{\gamma}{l+1}$$

to the regular solution $u_l$. Apart from a constant, the radial Hamiltonian for $l$ is $D_l^\dagger D_l$ and that for $l+1$ is $D_lD_l^\dagger$, so $D_lu_l$ solves the equation for $l+1$. It is finite at the origin and is therefore the regular solution. At large $r$, $u_l\to\sin\phi_l$ with $\phi_l=kr+(\gamma/k)\ln2kr-l\pi/2+\delta_l$. Then

$$D_lu_l\to-k\cos\phi_l-\frac{\gamma}{l+1}\sin\phi_l\ \propto\ \sin(\phi_l-\beta_l-\pi/2),\qquad \tan\beta_l=\frac{\gamma}{k(l+1)}.$$

Thus $\delta_l-\delta_{l+1}=\beta_l$, which is odd in $s$. Each term $\sin^2\beta_l$ of the transport sum is equal for the two signs, although the sum itself diverges logarithmically without screening.

The second limit is high density. For $k\gg\mu$, the ratio $\mathrm{Re}f_2/|f_1|$ is about $\mu/4ak^2$ in the forward direction and $\mu/ak^2$ in the backward direction. With $\mu\propto k^{1/2}$, both fall as $k^{-3/2}$, or $n^{-1/2}$, so the Born equality is recovered slowly. The transport contrast falls a little more slowly still at moderate $k$: half the difference of the cross-sections over $\sigma_B$ is 0.21 at $ka=3.15$ and 0.04 at $ka=12$. At low density the expansion fails, and a donor may bind an electron. The third-order formula is then no reliable guide to the size of the full cross-sections.

## Silicon in annealed GaAs

After implantation and annealing, silicon in GaAs is a donor on a gallium site and an acceptor on an arsenic site. Take the rough values $m=0.067$ and $\kappa=12.9$, with $n=N=10^{18}$ cm⁻³. Then $a=10.19$ nm, $k=0.3094$ nm⁻¹, $E_F=0.054$ eV, the screening length is 5.09 nm and $b=9.90$. At zero energy the s wave of the screened donor has no node, so this donor has no bound state.

The Born bracket is $\ln10.90-9.90/10.90=1.481$. With $ka=3.152$,

$$\sigma_B=\frac{2\pi(1.481)}{(3.152)^4}(10.19\ \text{nm})^2=9.78\ \text{nm}^2.$$

Then $1/(Nk\sigma_B)=1/(10^{-3}\times0.3094\times9.78)=330$ nm², and multiplication by $e/\hbar$ gives 5019 cm²/Vs.

For the phase shifts, the prefactor $4\pi/k^2$ is 131 nm². The first step $\delta_0-\delta_1$ is $0.4150-0.1459=0.2691$ for the donor and $-0.3428+0.1313=-0.2115$ for the acceptor. These steps contribute 9.3 and 5.8 nm². The full sums are

- donor: $\sigma=11.74$ nm² (1174 Å²), mobility 4181 cm²/Vs;
- acceptor: $\sigma=7.71$ nm² (771 Å²), mobility 6368 cm²/Vs.

The acceptor mobility is a reference value at equal density and screening, not that of a real layer, since acceptors alone supply no electrons. The first term supplies 3.5 of the 4.0 nm² difference. The mobility ratio is 1.52. Half the difference in cross-section is 0.206 of $\sigma_B$, against 0.221 from third order alone, so the higher odd orders reduce the contrast slightly. The donor scatters more strongly at all the angles computed, by a factor of 1.18 forward and 1.80 backward. Doubling the screening length at fixed $k$ lowers the mobility ratio to 1.31, in line with the Coulomb limit.

The contrast matters when mobility is used to estimate compensation. Suppose the layer has $1.25\times10^{18}$ donors and $0.25\times10^{18}$ acceptors per cm³, which leaves the same $n$. Rates of independent centres add, so the effective cross-section per electron is

$$1.25(11.74)+0.25(7.71)=16.6\ \text{nm}^2,$$

and the mobility is 2957 cm²/Vs. A Born analysis would read this as $16.6/9.78=1.70$ centres per electron. Subtracting the net donor density and halving gives $(1.70-1)/2=0.35$, or $3.5\times10^{17}$ acceptors per cm³. That is about 40% above the density put in; with the separately adjusted screening lengths of the next section the excess is about 34%.

## Does consistent screening remove the contrast?

The screening cloud must neutralise the centre. In a large sphere of radius $R$, the levels obey $kR-l\pi/2+\delta_l=\nu\pi$ with integer $\nu$, so the centre adds $\delta_l/\pi$ states below $k$ for each orbital and spin state. With no bound state, the displaced charge is $s$ electrons if

$$\frac{2}{\pi}\sum_l(2l+1)\delta_l=s.$$

The Born phases satisfy this. The identity $\sum(2l+1)j_l^2=1$ turns their sum into $(2sk/a)\int_0^\infty re^{-\mu r}dr=2sk/(a\mu^2)=s\pi/2$. The computed phases at the same $\mu$ give 1.046 of the required magnitude for the donor and 0.956 for the acceptor. Restoring the sum by adjusting $\mu$ separately changes the screening lengths to 4.97 and 5.20 nm. The mobilities become 4276 and 6204 cm²/Vs, and their ratio falls from 1.52 to 1.45. Most of the contrast survives, although the exponential shape has been kept and is not itself self-consistent. That shape uses the long-wavelength response at every $q$. With the static Lindhard response of the degenerate gas instead, the mobilities are about 3900 and 6100 cm²/Vs and their ratio is 1.56, so the contrast changes slightly but is not produced by this simplification.

## How far the numbers apply to a real layer

The carrier density is of the order reached in heavily doped n-type GaAs, but the mobilities are model values. Averaging over energy at 77 K, with screening for that temperature, gives a ratio of 1.49; at 300 K it is 1.30. An unscreened golden-rule estimate puts the total polar-phonon scattering rate at 0.015 of the donor momentum-relaxation rate at 77 K and 0.91 at 300 K. Weighting each phonon event by the forward momentum lost roughly halves these figures, but impurity scattering alone still cannot describe the room-temperature mobility. Band non-parabolicity raises the mass by about 6% at $E_F$. The multiple-scattering parameter, one over $k$ times the mean free path, is 0.04. A core potential of 1 eV over one atomic cell would have 0.7% of the Coulomb strength at $q=2k$. The assumption of independent centres is also uncertain: a screening sphere contains 0.55 centres on average, and the resulting error has not been calculated. Residual implantation damage is also left out.

Electrons in p-type GaAs are a different comparison, because holes do the screening. With a rough hole mass of 0.5, degenerate holes of the same density and the same electron $k$, the Born mobility rises from about 5000 to 27,000 cm²/Vs, before scattering by the holes themselves is counted. This figure is a low-temperature extreme. The hole Fermi energy is only about 7 meV, so the holes are only weakly degenerate at 77 K and non-degenerate at 300 K, and the implied screening length of 1.9 nm is shorter than the hole spacing, where linear screening is unreliable. With thermal screening and the same electron $k$, replacing electron screening by hole screening raises the Born mobility by a factor of about 2.9 at 77 K and 1.35 at 300 K. At the same $k$, with electron screening, the sign of the centre changes the mobility by a factor of 1.52 at 77 K and 1.49 at 300 K. The change of screening is thus larger than the effect of the sign at 77 K and somewhat smaller but comparable at 300 K, so a difference between electron mobilities in n-type and p-type material cannot be assigned to phase shifts until the screening has been accounted for. The numerical output below lists most of the values used here.

## Table of computed values

```
mass 0.067 m_e; static, optical permittivity 12.9, 10.9
electron density = centre density: 1.00e+18 cm^-3
effective Bohr radius a: 10.189 nm
Fermi wave number: 0.3094 nm^-1; k_F a = 3.1520
Fermi energy: 0.0544 eV
screening length: 5.086 nm; mu a = 2.0033
b = 4k^2/mu^2: 9.902
delta_0 Born, attr, rep (rad): 0.3790 0.4150 -0.3428
delta_1 Born, attr, rep (rad): 0.1382 0.1459 -0.1313
delta_2 Born, attr, rep (rad): 0.0598 0.0615 -0.0581
delta_3 Born, attr, rep (rad): 0.0276 0.0280 -0.0271
s-wave weight/free: attr 1.1834, rep 0.8135
sigma Born: 9.784 nm^2 = 978.4 A^2
sigma attractive: 11.744 nm^2 = 1174.4 A^2
sigma repulsive: 7.711 nm^2 = 771.1 A^2
third-order term sigma_3: 2.158 nm^2; /Born 0.2206
half difference (attr-rep)/2 over Born: 0.2061
weak centres, strength 0.1: even/Born 0.99997
weak centres: odd/third-order formula 0.99941
intensity ratio attr/rep: 0 deg 1.180, 180 deg 1.803
mobility at T=0, Born: 5019 cm2/Vs
mobility at T=0, attractive: 4181 cm2/Vs
mobility at T=0, repulsive: 6368 cm2/Vs
mobility ratio rep/attr: 1.5230
same ratio, screening length doubled: 1.3055
phase sum/(pi/2): Born 1.00000
phase sum/(pi/2): attr 1.0461, rep 0.9558
refitted screening length: attr 4.970, rep 5.200 nm
refitted mobility: attr 4276, rep 6204 cm2/Vs
refitted mobility ratio rep/attr: 1.4508
compensated layer: donors 1.25e+18, acceptors 2.50e+17 cm^-3
its mobility: phase shifts 2957, Born 3346 cm2/Vs
acceptors inferred with Born: 3.487e+17 cm^-3
77 K: kT/E_F = 0.122; rep/attr ratio 1.4919
77 K mobility Born, attr, rep: 5282 4445 6631 cm2/Vs
77 K phonon rate/donor rate (phonon 0.036 eV): 0.0152
300 K: kT/E_F = 0.475; rep/attr ratio 1.2955
300 K mobility Born, attr, rep: 7622 6855 8881 cm2/Vs
300 K phonon rate/donor rate (phonon 0.036 eV): 0.9131
non-parabolic mass rise at E_F (gap 1.5 eV): 0.0632
transport mean free path, donors: 85.1 nm; 1/(k_F path) 0.0380
centres per screening sphere: 0.551
1 eV core over one atom cell / Coulomb at q=2k_F: 0.0068
Born mobility, hole screening (mass 0.5): 27095 cm2/Vs
```
